# Zero-zero overlap of two-mode trap states with Duschinsky rotation

## A round initial state

Consider a trap whose charge state changes while two vibrational modes respond. Let $x$ be a mass-weighted coordinate, so that the kinetic energy is $-(\hbar^2/2)\,\partial_x^2$. A harmonic ground state of angular frequency $\omega$ is then $(a/\pi)^{1/4}e^{-ax^2/2}$ with $a=\omega/\hbar$. For one mode, let the final state have $b=\omega'/\hbar$ and its minimum at $d$. The exponent of the product of the two ground states is

$$-\tfrac12\left[ax^2+b(x-d)^2\right]=-\tfrac12(a+b)\left(x-\frac{bd}{a+b}\right)^2-\frac{ab\,d^2}{2(a+b)} .$$

The Gaussian integral gives $\sqrt{2\pi/(a+b)}$, and the normalization gives $(ab)^{1/4}/\sqrt\pi$. Hence

$$s(a,b,d)=\frac{\sqrt2\,(ab)^{1/4}}{\sqrt{a+b}}\exp\left[-\frac{ab\,d^2}{2(a+b)}\right].$$

When $a=b$, $s^2=e^{-ad^2/2}=e^{-E_r/\hbar\omega}$, where $E_r=\omega^2d^2/2$ is the relaxation energy.

Now take two modes with equal initial frequencies, $a_1=a_2=a$. The initial Gaussian is round, so its axes may be turned to lie along the final modes, where the overlap factorizes. Let the final axes be turned by $\theta$ and let the displacement $d$ lie along the first initial axis. Its components along the final axes have magnitudes $d\cos\theta$ and $d|\sin\theta|$. With $m_i=ab_i/(a+b_i)$,

$$\ln S^2=\text{const}-d^2\left(m_1\cos^2\theta+m_2\sin^2\theta\right).$$

Ignoring the rotation while leaving $d$ on the first axis replaces the bracket by $m_1$. If $b_2>b_1$, this makes the overlap too large. Ignoring the rotation but using the components along the final axes gives the correct answer here. "Neglecting mode mixing" is therefore incomplete until one says which displacement is kept.

## Conventions and the general formula

Let $Q=(Q_1,Q_2)$ be the initial normal coordinates, measured from the initial minimum. The final minimum is at $Q=d$, and the final normal coordinates are

$$Q'=J(Q-d),\qquad J=\begin{pmatrix}c&s\\-s&c\end{pmatrix},\quad c=\cos\theta,\; s=\sin\theta .$$

This is the Duschinsky rotation. $J$ is orthogonal because both sets of normal modes diagonalize the same kinetic energy, given that each atom has the same mass in both charge states and that the axes are fixed in the solid. I assume Born-Oppenheimer states, harmonic surfaces and positive frequencies. Modes are labelled so that $|\theta|\le45^\circ$.

Define $A=\mathrm{diag}(a_1,a_2)$, $B_0=\mathrm{diag}(b_1,b_2)$ and $B=J^TB_0J$. Since $\det J=1$, the two ground states are

$$\psi_i=\frac{(\det A)^{1/4}}{\sqrt\pi}e^{-Q^TAQ/2},\qquad
\psi_f=\frac{(\det B)^{1/4}}{\sqrt\pi}e^{-(Q-d)^TB(Q-d)/2}.$$

With $C=A+B$ and $Q_0=C^{-1}Bd$, completing the square gives

$$Q^TAQ+(Q-d)^TB(Q-d)=(Q-Q_0)^TC(Q-Q_0)+d^TMd,$$

where

$$M=B-BC^{-1}B=(C-B)C^{-1}B=AC^{-1}B .$$

The integral over $Q$ is $2\pi/\sqrt{\det C}$, so

$$\boxed{S=\langle0_f|0_i\rangle=\frac{2(\det A\det B)^{1/4}}{\sqrt{\det(A+B)}}\,e^{-d^TMd/2}} .$$

For $n$ modes the normalization supplies $\pi^{-n/2}$ and the integral $(2\pi)^{n/2}$, so the leading 2 becomes $2^{n/2}$.

## Explicit two-mode form

Write $\Delta_a=a_2-a_1$ and $\Delta_b=b_2-b_1$. Multiplying out $J^TB_0J$ gives

$$B_{11}=b_1+s^2\Delta_b,\quad B_{22}=b_2-s^2\Delta_b,\quad B_{12}=-sc\,\Delta_b .$$

The determinant, called $D$, follows from $B_{11}B_{22}-B_{12}^2=b_1b_2$:

$$D=a_1a_2+b_1b_2+a_1B_{22}+a_2B_{11}
=(a_1+b_1)(a_2+b_2)+s^2\Delta_a\Delta_b .$$

For the exponent, $M^{-1}=B^{-1}CA^{-1}=A^{-1}+B^{-1}$. The inverse of a $2\times2$ matrix is its adjugate divided by its determinant, and the $2\times2$ adjugate is linear. The adjugate of $A^{-1}$ is $A/\det A$, and likewise for $B$. Also, $\det(A^{-1}+B^{-1})=\det(A^{-1}CB^{-1})=D/(\det A\det B)$. Therefore

$$M=\frac{b_1b_2\,A+a_1a_2\,B}{D},$$

$$S=\frac{2(a_1a_2b_1b_2)^{1/4}}{\sqrt D}\,e^{-N/(2D)},\qquad
N=b_1b_2\,d^TAd+a_1a_2\,d^TBd .$$

At $\theta=0$, $M_{11}=a_1b_1(a_2+b_2)/D=a_1b_1/(a_1+b_1)$, and similarly for the second mode. The product of two one-mode overlaps is recovered.

## Pseudocode, cost and stability

```
input: a[1..n], b[1..n], orthogonal J, displacement d
require all a > 0 and all b > 0
B = transpose(J) * diag(b) * J
L = Cholesky factor of diag(a) + B
g = B * d
solve L * y = g
lnS = (n/2)*ln(2) + sum(ln(a) + ln(b))/4
      - sum(ln(diagonal of L)) - (d.g - y.y)/2
return lnS
```

The last bracket is $d^TMd$, because $y^Ty=d^TBC^{-1}Bd$. The Cholesky factorization costs about $n^3/6$ multiplications and as many additions. Forming $B$ also scales as $n^3$. For two modes the explicit form needs no linear algebra.

Returning $\ln S$ avoids underflow when the displacement is large. The subtraction can lose digits if the final mode is much stiffer than the initial one. For one mode, $d\cdot g=bd^2$, while the difference is $bd^2\,a/(a+b)$, so the relative error grows by about $(a+b)/a$. The equivalent product $(Ad)^TC^{-1}(Bd)$ removes this one-mode cancellation. In the explicit form, both terms of $N$ are non-negative.

The inputs can fail in three ways:

- An unstable final mode has no normalizable ground state. $A+B$ could still be positive definite if a negative value were inserted for $b$, so a successful factorization does not prove the input valid.
- Two modes cut from a larger coupled set generally give a $2\times2$ block of $J$ that is not orthogonal. The complete coupled set must then be used.
- An eigenvector's sign is arbitrary. Reversing a final mode leaves $B$ unchanged, but reversing an initial mode requires the matching component of $d$ and column of $J$ to change too.

## Two ways to neglect mixing

Recipe I sets $J=1$ and keeps $d$. It preserves the energy of the initial surface at the final minimum, $E_i=\frac12\sum\omega_k^2d_k^2$. Recipe F sets $J=1$ but uses the displacement $Jd$. It preserves the energy of the final surface at the initial minimum, $E_f=\frac12\sum\omega_k'^2(Jd)_k^2$.

For recipe I, expand at fixed $d$. The change in $D$ is of order $\theta^2$, whereas

$$d^TBd=d^TB_0d+\Delta_b\left[s^2(d_1^2-d_2^2)-2sc\,d_1d_2\right].$$

Let $D_0$ and $N_0$ be the values of $D$ and $N$ at $\theta=0$. Since $\ln S$ contains $-N/(2D)$,

$$g_I=\left.\frac{d\ln S}{d\theta}\right|_{0,\;d\text{ fixed}}
=\frac{a_1a_2\,\Delta_b\,d_1d_2}{D_0}.$$

Keeping the next order in $-\ln D-N/D$ gives

$$\ln\frac{S_I^2}{S^2}=-2g_I\theta+q\theta^2+O(\theta^3),$$

$$q=\frac{a_1a_2\Delta_b(d_1^2-d_2^2)+\Delta_a\Delta_b(1-N_0/D_0)}{D_0}.$$

For recipe F, view the problem from the final modes. The initial minimum is at $K=-Jd$, and the initial matrix becomes $JAJ^T$, whose off-diagonal element is $+sc\,\Delta_a$. The same expansion, now at fixed $K$, gives

$$g_F=\left.\frac{d\ln S}{d\theta}\right|_{0,\;K\text{ fixed}}
=-\frac{b_1b_2\,\Delta_a\,K_1K_2}{D_0}.$$

At leading order $K_1K_2=d_1d_2$. If $\Delta_a$ and $\Delta_b$ have the same sign and $d_1d_2\ne0$, the recipes therefore err in opposite directions at small angle. Recipe I is exact for $b_1=b_2$, when $B$ does not depend on angle. Recipe F is exact for $a_1=a_2$, the opening case.

With no displacement the first-order error vanishes and

$$\frac{S^2}{S^2_{\theta=0}}=\frac{D_0}{D}.$$

This need not be close to one. For $a_1=b_1=\epsilon$ and $a_2=b_2=1$ in common units, $D_0=4\epsilon$ and $D=4\epsilon+s^2(1-\epsilon)^2$. Neglect is then safe only if $s^2(1-\epsilon)^2\ll4\epsilon$. A small angle alone is not enough when a soft mode mixes with a stiff one.

## Worked example: an oxide trap

Take initial quanta of 55 and 130 meV and final quanta of 48 and 115 meV. Choose $d=(1.0,0.4)$ Å u$^{1/2}$ and $\theta=20^\circ$. For a moving mass of 16 u, the displacements are 0.25 and 0.10 Å. Since $a=\hbar\omega/\hbar^2$ and $\hbar^2=4.180\times10^{-3}$ eV u Å$^2$,

$$a=(13.157,\,31.099),\qquad b=(11.483,\,27.511)\quad\text{u}^{-1}\text{Å}^{-2}.$$

The rotated matrix has $B_{11}=13.358$, $B_{22}=25.636$ and $B_{12}=-5.151$ in the same units. This gives $D=1477.8$, $D_0=1444.2$ u$^{-2}$Å$^{-4}$, $d^TAd=18.133$ and $d^TBd=13.338$. With $a_1a_2=409.2$ and $b_1b_2=315.9$,

$$-\frac{N}{2D}=-\frac{315.9(18.133)+409.2(13.338)}{2(1477.8)}=-3.785 .$$

The prefactor is 0.9865, so $S=0.9865\,e^{-3.785}=0.02241$ and $S^2=5.02\times10^{-4}$.

Two numerical routes give the same $S=0.0224076051$ to ten decimal places. One is a trapezoidal sum over $\pm5$ Å u$^{1/2}$ in each coordinate with step 0.04, with both functions normalized on the grid. The other diagonalizes the final Hamiltonian in $44\times30$ initial oscillator states; the magnitude of the lowest eigenvector's first component is $S$.

The quadrature needs a sufficiently fine step. Its relative error is 25% at step 0.4, $5.5\times10^{-4}$ at 0.2 and $1.7\times10^{-14}$ at 0.1 Å u$^{1/2}$. Poisson summation explains the rapid fall: for $e^{-\kappa x^2/2}$ and step $h$, the leading relative error is $2e^{-2\pi^2/(\kappa h^2)}$. The initial density along $Q_2$ has $\kappa=2a_2$, which gives about $7\times10^{-4}$ at $h=0.2$. Its square root enters the normalization and halves that contribution to $3.6\times10^{-4}$. The overlap sum adds $1.6\times10^{-4}$ and the final normalization $0.3\times10^{-4}$, which makes up the total.

## Size of the neglect error

At $20^\circ$, recipe I gives $S_I^2=2.09\times10^{-4}$, or 0.417 of the mixed result. Recipe F gives $8.03\times10^{-4}$, or 1.60 times it. The following ratios hold the quanta and $d$ fixed.

| $\theta$ | $S^2$ | $S_I^2/S^2$ | $S_F^2/S^2$ |
|---:|---:|---:|---:|
| $-30^\circ$ | $2.68\times10^{-5}$ | 7.80 | 0.070 |
| $-20^\circ$ | $5.12\times10^{-5}$ | 4.09 | 0.202 |
| $-5^\circ$ | $1.50\times10^{-4}$ | 1.39 | 0.734 |
| $5^\circ$ | $2.82\times10^{-4}$ | 0.743 | 1.27 |
| $20^\circ$ | $5.02\times10^{-4}$ | 0.417 | 1.60 |
| $30^\circ$ | $5.38\times10^{-4}$ | 0.389 | 1.24 |

Even at $\pm5^\circ$, recipe I errs by more than a quarter of the mixed $S^2$. The slope is $g_I=1.817$ per radian, and central differences of the quadrature reproduce it. The first-order estimate $e^{-2g_I\theta}$ gives 0.728 at $5^\circ$, close to 0.743, but 0.281 at $20^\circ$, well below 0.417. Here $q\simeq2.33$; including it changes the $5^\circ$ estimate to 0.741.

At $20^\circ$, passing from recipe I to the mixed result multiplies $S^2$ by 0.977 through the prefactor and by 2.454 through the exponent. The error thus comes mainly from the direction of the displacement relative to the final modes.

Recipe F has a different feature at this angle. Here $Jd\simeq(1.077,0.034)$ Å u$^{1/2}$, so $K_1K_2$ is small and the first-order term, evaluated with this $K$, gives a factor of only about 1.1. The factor of 1.60 is mainly a second-order effect: recipe F replaces $d^TAd=18.13$ by $(Jd)^TA(Jd)\simeq15.28$ in $N$.

The relaxation energies offer a diagnostic. The mixed model has $E_i=0.685$ eV and $E_f=0.321$ eV. Recipe I changes $E_f$ to 0.529 eV, and recipe F changes $E_i$ to 0.422 eV. Without rotation,

$$\frac{E_f}{E_i}=\frac{\sum\omega_k'^2d_k^2}{\sum\omega_k^2d_k^2}$$

is a weighted mean of $(48/55)^2=0.76$ and $(115/130)^2=0.78$. The mixed ratio is 0.47, so no unrotated displacement can reproduce both energies with these quanta and this mode matching.

## What the model leaves out

The quanta are rough values for rocking and stretching motion in SiO$_2$, such as the tunnel layer of a charge-trap memory. The displacements and angle are model choices, not properties of an identified defect. If $d$ is lengthened along its present direction until $E_i=1$ eV, $S^2$ falls to $1.55\times10^{-5}$. The relaxation energy alone does not fix the overlap, however: with 1 eV placed entirely in the stiff initial mode, $S^2$ is $1.08\times10^{-3}$. When both modes are displaced, the relative sign of $d_1$ and $d_2$ matters too. Of the omissions estimated below, the one that changes the absolute overlap most is the response of further modes. For a charge in a sphere of radius $R$, a continuum estimate of the outside polar relaxation is

$$E_p=\frac{e^2}{8\pi\epsilon_0R}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

Rough values $R=0.3$ nm, $\epsilon_\infty=2.1$ and $\epsilon_s=3.9$ give 0.53 eV. With a 140 meV quantum, the equal-frequency result $e^{-E_p/\hbar\omega}$ multiplies $S^2$ by 0.023. The single quantum is a simplification, since SiO$_2$ also has softer polar modes near 60 meV. Putting an assumed 20% of $E_p$ at 63 meV and the rest at 153 meV gives a factor of 0.012 instead. Rough transverse and longitudinal optical frequencies of SiO$_2$ suggest a larger soft share, about 30 to 45%, which gives 0.007 to 0.003 at the same $E_p$. Those frequencies also imply $\epsilon_\infty\approx2.3$ to 2.5 and a smaller $E_p$, for which the factor is 0.016 to 0.024. The polar factor is therefore known only to within about an order of magnitude. Continuum theory is crude at this radius, and part of this relaxation may already be in the local modes. If the polar modes do not mix with the two local ones, the factor cancels from the neglect ratios.

A field of 10 MV/cm, near the rough breakdown field of SiO$_2$, also matters. Suppose one added electronic charge moves with a 16 u mass along the soft initial mode. The force divided by the final Hessian shifts the minimum by $(0.041,0.012)$ Å u$^{1/2}$. Depending on field direction, $S^2$ changes by a factor of 0.55 or 1.77, comparable with the neglect errors at $20^\circ$. This counts only the added charge. An ionic charge present in both states shifts the two minima unequally because the Hessians differ; an assumed $1.5e$ of the same sign along the same mode changes the factors to 0.42 and 2.27.

At 85 °C, the Boltzmann-averaged squared overlap of all initial levels with the final ground level is $1.03\times10^{-3}$, or 2.06 times $S^2$. These added transitions have different energies and are not part of the zero-zero line. Recipe I gives 0.453 of this thermal weight, so heating does not remove its error here.

Finally, replace the final stretch by a Morse well with the same curvature and a rough depth of 5 eV. With the initial stretch left harmonic, quadrature gives factors of 0.94 and 1.05 in $S^2$ for the two bond directions. If the initial stretch is also a Morse well of the same depth and direction, the factors become 1.10 and 0.92, so even the sign of the correction depends on treating both states. The initial minimum lies only 0.034 Å u$^{1/2}$ from the final one along this mode, so these small changes should not be carried over to other displacements. Anharmonicity of the strongly displaced soft mode is not estimated.

$S^2$ is a vibrational line weight. A capture or emission rate also needs the electronic coupling, including tunnelling, and a sum over the vibrational levels allowed by energy conservation.

Numbers in the example were calculated in double precision.
